# The longitudinal phonon of rutile along c from two permittivities: a numerical check

```python
"""
Result under test: for a crystal axis with ONE infrared mode,
    w_LO = w_TO * sqrt(eps_static / eps_electronic),
applied to the c axis of rutile TiO2.
w_TO, w_LO : transverse and longitudinal frequencies (wavenumbers, cm^-1)
eps_static : relative permittivity at zero frequency
eps_electronic : relative permittivity of the electrons with ions clamped
Independent roads: symmetry count from the crystal structure, diagonalization
of microscopic ion-electron models, numerical zeros of the permittivity.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def lo_formula(w_to, eps_static, eps_el):
    return w_to * np.sqrt(eps_static / eps_el)


def eps_one_mode(w, w_to, eps_static, eps_el, width=0.0):
    strength = (eps_static - eps_el) * w_to**2
    return eps_el + strength / (w_to**2 - w**2 - 1j * width * w)


def lo_from_zero(w_to, eps_static, eps_el):
    return brentq(lambda w: eps_one_mode(w, w_to, eps_static, eps_el).real,
                  1.001 * w_to, 50 * w_to, xtol=1e-10)


# ---------- symmetry count of infrared modes in rutile ----------
# An operation is (rotation, translation in half lattice vectors).
def compose(a, b):
    return a[0] @ b[0], (a[0] @ b[1] + a[1]) % 2


def op_key(op):
    return tuple(op[0].ravel()) + tuple(op[1])


screw = (np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]]), np.array([1, 1, 1]))
inversion = (-np.eye(3, dtype=int), np.zeros(3, dtype=int))
diagonal = (np.array([[0, 1, 0], [1, 0, 0], [0, 0, -1]]),
            np.zeros(3, dtype=int))
identity = (np.eye(3, dtype=int), np.zeros(3, dtype=int))
group = {op_key(identity): identity}
pending = [identity]
while pending:
    current = pending.pop()
    for generator in (screw, inversion, diagonal):
        new = compose(generator, current)
        if op_key(new) not in group:
            group[op_key(new)] = new
            pending.append(new)
assert len(group) == 16

u = 0.305  # rough oxygen position; the count does not depend on it
atoms = np.array([[0, 0, 0], [.5, .5, .5], [u, u, 0], [-u, -u, 0],
                  [.5 + u, .5 - u, .5], [-.5 - u, -.5 + u, -.5]])
species = ["Ti", "Ti", "O", "O", "O", "O"]


def same_site(a, b):
    d = a - b
    return np.allclose(d, np.round(d), atol=1e-9)


count_c = count_a = 0.0
for rotation, half_shift in group.values():
    unmoved = 0
    for i, site in enumerate(atoms):
        image = rotation @ site + half_shift / 2
        hits = [j for j in range(6) if same_site(image, atoms[j])]
        assert len(hits) == 1 and species[hits[0]] == species[i]
        unmoved += hits[0] == i
    character = unmoved * np.trace(rotation)
    count_c += character * rotation[2, 2] / len(group)
    count_a += character * (rotation[0, 0] + rotation[1, 1]) / len(group)
modes_c = round(count_c) - 1  # remove the acoustic translation
modes_a = round(count_a) - 1
assert abs(count_c - round(count_c)) < 1e-12
assert abs(count_a - round(count_a)) < 1e-12
assert modes_c == 1 and modes_a == 3


# ---------- microscopic ions plus massless electrons ----------
# Unit ion masses, vacuum permittivity 1, last coordinate is electronic.
def solve_solid(stiffness, charge):
    def ion_frequencies_squared(k):
        reduced = k[:-1, :-1] - np.outer(k[:-1, -1], k[-1, :-1]) / k[-1, -1]
        return np.linalg.eigvalsh(reduced)
    transverse = ion_frequencies_squared(stiffness)           # E = 0
    longitudinal = ion_frequencies_squared(                   # D = 0
        stiffness + np.outer(charge, charge))
    eps_s = 1 + charge @ np.linalg.solve(stiffness, charge)
    eps_e = 1 + charge[-1]**2 / stiffness[-1, -1]
    return transverse, longitudinal, eps_s, eps_e


rng = np.random.default_rng(4)
worst_single = 0.0
worst_product = 0.0
largest_misuse = 0.0
for n_modes in (1, 2, 3):
    for _ in range(30):
        m = rng.normal(size=(n_modes + 1, n_modes + 1))
        stiff = m @ m.T + 0.3 * np.eye(n_modes + 1)
        z = rng.normal(size=n_modes + 1)
        t2, l2, es, ee = solve_solid(stiff, z)
        error = abs(np.prod(l2) / np.prod(t2) / (es / ee) - 1)
        if n_modes == 1:
            worst_single = max(worst_single, error)
            softer = stiff.copy()
            softer[0, 0] -= 0.5 * t2[0]   # weaken only the ionic spring
            t2s, l2s, ess, ees = solve_solid(softer, z)
            assert t2s[0] < t2[0] and ess > es
            assert np.isclose(l2s[0] - t2s[0], l2[0] - t2[0], atol=1e-9)
            assert np.isclose((ess - ees) * t2s[0], (es - ee) * t2[0],
                              rtol=1e-8, atol=1e-9)
        else:
            worst_product = max(worst_product, error)
            guess = lo_formula(np.sqrt(t2[0]), es, ee)
            miss = np.min(np.abs(np.sqrt(l2) / guess - 1))
            largest_misuse = max(largest_misuse, miss)
assert worst_single < 1e-9 and worst_product < 1e-9
assert largest_misuse > 0.05  # one-mode law really fails for several modes

# ---------- worked example ----------
w_to, eps_s, eps_e = 172.0, 170.0, 8.4
w_lo = lo_formula(w_to, eps_s, eps_e)
w_zero = lo_from_zero(w_to, eps_s, eps_e)
assert abs(w_lo - w_zero) < 1e-6
to_mev = const.h * const.c * 100 / const.e * 1e3
field_share = (w_zero**2 - w_to**2) / w_zero**2
assert abs(field_share - (1 - eps_e / eps_s)) < 1e-9

# input errors
shift_to = lo_from_zero(w_to + 5, eps_s, eps_e) - w_lo
shift_eps = lo_from_zero(w_to, eps_s + 10, eps_e) - w_lo

# electronic dispersion, if 8.4 were the squared index for yellow light
photon_ev, resonance_ev = 2.1, 5.0
eps_e_low = 1 + (eps_e - 1) * (1 - (photon_ev / resonance_ev)**2)
w_lo_low = lo_from_zero(w_to, eps_s, eps_e_low)

# cooling at fixed oscillator strength
eps_cold = 250.0
w_to_cold = w_to * np.sqrt((eps_s - eps_e) / (eps_cold - eps_e))
w_lo_cold = lo_from_zero(w_to_cold, eps_cold, eps_e)
w_lo_mixed = lo_formula(w_to, eps_cold, eps_e)
assert abs(w_lo_cold / w_lo - 1) < 0.01 < abs(w_lo_mixed / w_lo - 1)

# damping: complex zero and loss peak
widths = (40.0, 100.0)
peak_shifts = []
for width in widths:
    zeros = np.roots([-eps_e, -1j * width * eps_e, eps_s * w_to**2])
    assert np.allclose(np.abs(zeros), w_lo, rtol=1e-10)
    peak = minimize_scalar(
        lambda w: -(-1 / eps_one_mode(w, w_to, eps_s, eps_e, width)).imag,
        bounds=(0.8 * w_lo, 1.2 * w_lo), method="bounded",
        options={"xatol": 1e-7}).x
    peak_shifts.append(peak - w_lo)
    assert abs(peak - w_lo) < 0.005 * w_lo

# anisotropy: rough perpendicular modes
to_a = np.array([190.0, 385.0, 500.0])
lo_a = np.array([370.0, 450.0, 820.0])
eps_e_a = 6.8


def eps_perp(w):
    return eps_e_a * np.prod((lo_a**2 - w**2) / (to_a**2 - w**2))


def eps_c(w):
    return eps_one_mode(w, w_to, eps_s, eps_e).real


angle = np.pi / 4
direction = np.array([np.sin(angle), np.cos(angle)])


def longitudinal_condition(w):
    return direction @ np.diag([eps_perp(w), eps_c(w)]) @ direction


def wave_determinant(w, index=1e3):
    projector = np.eye(2) - np.outer(direction, direction)
    return np.linalg.det(index**2 * projector
                         - np.diag([eps_perp(w), eps_c(w)]))


w_oblique = brentq(longitudinal_condition, 510, 820)
w_wave = brentq(wave_determinant, 510, 820.1)
assert abs(w_oblique - w_wave) < 0.01
assert w_lo < w_oblique < lo_a[-1]
eps_s_a = eps_perp(0.0)
misuse_a = lo_formula(to_a[0], eps_s_a, eps_e_a)
assert np.min(np.abs(lo_a / misuse_a - 1)) > 0.05

print(f"Symmetry operations (without lattice shifts): {len(group)}")
print(f"z-type representations incl. acoustic: {count_c:.0f}")
print(f"(x,y)-type representations incl. acoustic: {count_a:.0f}")
print(f"Infrared modes along c: {modes_c}")
print(f"Infrared mode pairs perpendicular to c: {modes_a}")
print(f"Worst relative error, one-mode law, 30 models: {worst_single:.0e}")
print(f"Worst relative error, product law, 60 models: {worst_product:.0e}")
print(f"Input static permittivity: {eps_s:.0f}")
print(f"Input electronic permittivity: {eps_e:.1f}")
print(f"Input transverse frequency: {w_to:.0f} cm^-1")
print(f"Permittivity ratio: {eps_s / eps_e:.3f}")
print(f"Square root of ratio: {np.sqrt(eps_s / eps_e):.4f}")
print(f"Longitudinal frequency, formula: {w_lo:.1f} cm^-1")
print(f"Longitudinal frequency, zero of permittivity: {w_zero:.1f} cm^-1")
print(f"Longitudinal phonon energy: {w_lo * to_mev:.1f} meV")
print(f"Field share of longitudinal stiffness: {100 * field_share:.1f} %")
print(f"Shift for +5 cm^-1 in transverse frequency: {shift_to:.1f} cm^-1")
print(f"Shift for +10 in static permittivity: {shift_eps:.1f} cm^-1")
print(f"Yellow photon energy (rough): {photon_ev:.1f} eV")
print(f"Electronic resonance (rough): {resonance_ev:.1f} eV")
print(f"Electronic permittivity corrected to low energy: {eps_e_low:.2f}")
print(f"Longitudinal frequency with that value: {w_lo_low:.0f} cm^-1")
print(f"Cold static permittivity (rough): {eps_cold:.0f}")
print(f"Cold transverse frequency, fixed strength: {w_to_cold:.1f} cm^-1")
print(f"Cold longitudinal frequency, consistent: {w_lo_cold:.1f} cm^-1")
print(f"False value from mixed temperatures: {w_lo_mixed:.0f} cm^-1")
for width, shift in zip(widths, peak_shifts):
    print(f"Loss-peak shift for width {width:.0f} cm^-1: {shift:.2f} cm^-1")
print("Perpendicular transverse modes (rough):",
      ", ".join(f"{w:.0f}" for w in to_a), "cm^-1")
print("Perpendicular longitudinal modes (rough):",
      ", ".join(f"{w:.0f}" for w in lo_a), "cm^-1")
print(f"Perpendicular electronic permittivity (rough): {eps_e_a:.1f}")
print(f"Perpendicular static permittivity, product law: {eps_s_a:.0f}")
print(f"Highest branch, q at 45 degrees to c: {w_oblique:.0f} cm^-1")
print(f"One-mode law misused perpendicular to c: {misuse_a:.0f} cm^-1")
print("all good")
```

It prints:

```
Symmetry operations (without lattice shifts): 16
z-type representations incl. acoustic: 2
(x,y)-type representations incl. acoustic: 4
Infrared modes along c: 1
Infrared mode pairs perpendicular to c: 3
Worst relative error, one-mode law, 30 models: 2e-16
Worst relative error, product law, 60 models: 3e-15
Input static permittivity: 170
Input electronic permittivity: 8.4
Input transverse frequency: 172 cm^-1
Permittivity ratio: 20.238
Square root of ratio: 4.4987
Longitudinal frequency, formula: 773.8 cm^-1
Longitudinal frequency, zero of permittivity: 773.8 cm^-1
Longitudinal phonon energy: 95.9 meV
Field share of longitudinal stiffness: 95.1 %
Shift for +5 cm^-1 in transverse frequency: 22.5 cm^-1
Shift for +10 in static permittivity: 22.4 cm^-1
Yellow photon energy (rough): 2.1 eV
Electronic resonance (rough): 5.0 eV
Electronic permittivity corrected to low energy: 7.09
Longitudinal frequency with that value: 842 cm^-1
Cold static permittivity (rough): 250
Cold transverse frequency, fixed strength: 140.7 cm^-1
Cold longitudinal frequency, consistent: 767.4 cm^-1
False value from mixed temperatures: 938 cm^-1
Loss-peak shift for width 40 cm^-1: -0.26 cm^-1
Loss-peak shift for width 100 cm^-1: -1.62 cm^-1
Perpendicular transverse modes (rough): 190, 385, 500 cm^-1
Perpendicular longitudinal modes (rough): 370, 450, 820 cm^-1
Perpendicular electronic permittivity (rough): 6.8
Perpendicular static permittivity, product law: 95
Highest branch, q at 45 degrees to c: 797 cm^-1
One-mode law misused perpendicular to c: 709 cm^-1
all good
```
